# Direct, Raman and Orbach Spin-Lattice Rates for Kramers and Non-Kramers Doublets

## What fails without the cancellation

A two-phonon spin flip can absorb first and emit second, or emit first and absorb second. If a code keeps only the first order of events, a Kramers doublet acquires a Raman rate proportional to $T^7$. The correct low-temperature law is $T^9$. For the spin-3/2 example below, the truncated rate is too large by a factor of about 50 at 2 K. A similar fault arises in the one-phonon rate if a zero-field strain matrix element is assigned to a Kramers doublet: time reversal forbids it, and the field dependence changes from $B^2$ to $B^4$.

The rates are derived here with all prefactors, for two models that differ in spin and are compared at the same gap to the excited level.

## Model and conventions

In the formulas $\hbar=k_B=1$. Numerical energies are in kelvin, and a rate in kelvin is multiplied by $k_B/\hbar$ to give s$^{-1}$. The centre has

$$H=-DS_z^2+\mathbf b\cdot\mathbf S+\lambda\sum_{k=1}^5 e_kQ_k,\qquad \mathbf b=g\mu_B\mathbf B,\quad D>0 .$$

The field makes an angle $\theta$ with $z$ and lies in the $xz$ plane. The ground doublet is $a=|{+S}\rangle$, $b=|{-S}\rangle$; the scalar $b$ in rate formulas is $|\mathbf b|$. For $S=1$ the excited level is $|0\rangle$, and for $S=3/2$ it is the pair $|\pm1/2\rangle$. In both cases the gap is $\Delta=(2S-1)D$.

The coupling is the traceless part of $\lambda\sum_{ij}\varepsilon_{ij}S_iS_j$, with

$$Q_1=\{S_x,S_z\},\quad Q_2=\{S_y,S_z\},\quad Q_3=S_x^2-S_y^2,$$
$$Q_4=\{S_x,S_y\},\quad Q_5=(3S_z^2-\mathbf S^2)/\sqrt3,$$

where braces denote anticommutators. The matching strains are $e_1=\varepsilon_{xz}$, $e_2=\varepsilon_{yz}$, $e_3=(\varepsilon_{xx}-\varepsilon_{yy})/2$, $e_4=\varepsilon_{xy}$ and $e_5=\tfrac{\sqrt3}{2}(\varepsilon_{zz}-\tfrac13\mathrm{Tr}\,\varepsilon)$.

The host is an isotropic Debye solid with linear dispersion. Phonon-induced local rotations and phonon bottlenecks are left out. The rotations are negligible only for $D\ll\lambda$: a rotation $\boldsymbol\phi=\tfrac12\nabla\times\mathbf u$ of the displacement field $\mathbf u$ tilts the anisotropy axis and adds $-D(\phi_yQ_1-\phi_xQ_2)$. For the worked example below this multiplies the spectral weight of $Q_1$ and $Q_2$ by 7.3 for $S=1$ and by 2.6 for $S=3/2$, and the Orbach rates by 7.3 and 1.4. The prefactors and numbers given here are those of the strain coupling alone. The regime is $b\ll T\ll\Delta$, with $T$ also far below the Debye temperature.

## Strain spectral density

A mode of wavevector $\mathbf q$, polarization $\mathbf p$ and frequency $\omega$ has displacement amplitude $(2\rho V\omega)^{-1/2}$, where $\rho$ is the mass density and $V$ the volume. Its strain is this amplitude times $i(q_ip_j+q_jp_i)/2$. The definitions above give $\sum_k|e_k|^2=\tfrac12\mathrm{Tr}\,|\varepsilon'|^2$ for the traceless part $\varepsilon'$.

For a transverse mode, $\mathrm{Tr}\,|\varepsilon|^2$ is $q^2/2$ times the squared amplitude. For a longitudinal mode it is $q^2$, of which $q^2/3$ belongs to the trace, leaving $2q^2/3$. The five components thus share $q^2/4$ or $q^2/3$. They form one irreducible set under rotations, so after the average over directions they are uncorrelated and equal: each receives $q^2/20$ or $q^2/15$.

Each branch has $V\omega^2/(2\pi^2v^3)$ modes per unit frequency, and $q=\omega/v$. With two transverse branches,

$$J(\omega)=\frac{\omega^3}{4\pi^2\rho}\left(\frac{2}{20v_t^5}+\frac{1}{15v_l^5}\right)=C\omega^3,\qquad
C=\frac{1}{120\pi^2\rho}\left(\frac{3}{v_t^5}+\frac{2}{v_l^5}\right).$$

In SI units the denominator of $C$ gains $\hbar^3$, and a factor $k_B^4$ converts J$^{-4}$ to K$^{-4}$. An explicit sum over lattice modes tests both the value and the absence of correlations; the largest deviation of any element of the $5\times5$ covariance matrix is 0.5% of the expected diagonal value.

## Time reversal

Let $\Theta$ be the antiunitary time-reversal operator, so that $\langle\phi|\chi\rangle=\langle\Theta\chi|\Theta\phi\rangle$. Put $b=\Theta a$ and $\Theta^2=\eta$, with $\eta=-1$ for half-integer and $+1$ for integer spin. For any operator $O$,

$$\langle b|O|a\rangle=\langle\Theta Oa|\Theta b\rangle
=\eta\langle\tilde O b|a\rangle=\eta\langle b|\tilde O^\dagger|a\rangle,\qquad \tilde O=\Theta O\Theta^{-1}.\tag{1}$$

Let $V,V'$ be Hermitian and time-even, as strain operators are, let $Z$ be the time-odd Zeeman term, and let $P$ project on the excited level at zero field. For a Kramers doublet, (1) gives three rules:

$$\langle b|V|a\rangle=0,\tag{2}$$
$$\langle b|VPZ|a\rangle=+\langle b|ZPV|a\rangle,\tag{3}$$
$$\langle b|V'PV|a\rangle=-\langle b|VPV'|a\rangle.\tag{4}$$

In (3) the minus sign from $\eta$ meets another from the odd operator. In (4) there is only the first. For integer spin, (2) imposes no zero and (4) has a plus sign. In both classes $\langle b|V|b\rangle=\langle a|V|a\rangle$, because $\Theta V=V\Theta$. Rules (2)–(4) are tested on random spin-5/2 operators.

## Direct process

Let $\omega_0$ be the doublet splitting. The golden rule gives an emission rate $2\pi\lambda^2J(\omega_0)(n+1)\sum_k|\langle b|Q_k|a\rangle|^2$, where $n$ is the Bose occupation at $\omega_0$. Absorption has $n$ in place of $n+1$. The population difference relaxes at the sum of the two rates, and $2n+1=\coth(\omega_0/2T)$, so

$$\frac1{T_1}=2\pi\lambda^2C\omega_0^3\coth\frac{\omega_0}{2T}\sum_k|\langle b|Q_k|a\rangle|^2
\simeq4\pi C\lambda^2\omega_0^2T\sum_k|\langle b|Q_k|a\rangle|^2.\tag{5}$$

### Spin 1

Write $Q_3=(S_+^2+S_-^2)/2$ and $Q_4=(S_+^2-S_-^2)/2i$. Since $\langle-1|S_-^2|1\rangle=2$, both elements have modulus 1. The operators $Q_1,Q_2$ change $m$ by one and $Q_5$ is diagonal. The sum is therefore 2. With $\omega_0=2b\cos\theta$,

$$\boxed{\frac1{T_1}=32\pi C\lambda^2b^2\cos^2\theta\;T}\qquad(S=1).$$

This needs $b\sin^2\theta\ll2\Delta\cos\theta$, so that second-order mixing of $|\pm1\rangle$ by the transverse field is small.

The $B^2$ law also needs degeneracy at zero field. Suppose a static distortion adds $\tfrac12\delta\,\sigma_x$ to the doublet Hamiltonian $\tfrac12h\sigma_z$, with $h=2b\cos\theta$. Then $\omega_0^2=h^2+\delta^2$. On the doublet $Q_3$ acts as $\sigma_x$ and $Q_4$ as $\pm\sigma_y$. Their squared off-diagonal elements between the new eigenstates are $h^2/\omega_0^2$ and 1. Equation (5) becomes

$$\frac1{T_1}=4\pi C\lambda^2T(\omega_0^2+h^2)=4\pi C\lambda^2T(\delta^2+8b^2\cos^2\theta).$$

For $b\ll\delta$ the rate is independent of field; for $\delta=0$ the boxed result returns.

### Spin 3/2

By (2) the strain element vanishes at zero field. To first order the field replaces $|a\rangle$ by $|a\rangle-PZ|a\rangle/\Delta$, and likewise $|b\rangle$, so

$$\langle b|Q_k|a\rangle_B=-\frac1\Delta\left(\langle b|Q_kPZ|a\rangle+\langle b|ZPQ_k|a\rangle\right)
=-\frac2\Delta\langle b|Q_kPZ|a\rangle .$$

By (3) the two terms add. Mixing within the doublet has no effect at this order, because a time-even operator is a multiple of unity there.

The part $b\cos\theta\,S_z$ does not mix levels. For the transverse part, $\langle\tfrac12|S_x|\tfrac32\rangle=\sqrt3/2$ and $\langle-\tfrac32|Q_3|\tfrac12\rangle=\tfrac12\cdot2\sqrt3=\sqrt3$. Each path contributes $3/2$ times $b\sin\theta$, so the element of $Q_3$ is $-3b\sin\theta/\Delta$. That of $Q_4$ has the same modulus. The other $Q_k$, combined with one $S_x$, cannot change $m$ by three. Thus

$$\sum_k|\langle b|Q_k|a\rangle|^2=\frac{18b^2\sin^2\theta}{\Delta^2},\qquad\omega_0=3b\cos\theta,$$

and (5) gives $4\pi\cdot9\cdot18=648\pi$:

$$\boxed{\frac1{T_1}=\frac{648\pi C\lambda^2b^4\sin^2\theta\cos^2\theta}{\Delta^2}\,T}\qquad(S=3/2).$$

Two powers of $B$ come from the phonon density and occupation, and two from the admixture. In this model the rate vanishes for a field along the axis, which admixes nothing. At $\theta=90^\circ$ the first-order splitting vanishes and the formula no longer describes the leading behaviour.

## Raman process

Let a phonon $\omega_1$ coupled through $Q_k$ be absorbed and a phonon $\omega_2$ coupled through $Q_l$ be emitted. Relative to the initial energy, the absorb-first intermediate state has denominator $\omega_1-\Delta$, and the emit-first state has $-\omega_2-\Delta$. As $\omega_0\ll T$, set $\omega_1\simeq\omega_2=\omega$. Apart from occupation factors,

$$A_{lk}=\lambda^2\left[\frac{X_{lk}}{\omega-\Delta}-\frac{X_{kl}}{\omega+\Delta}\right],\qquad X_{lk}=\langle b|Q_lPQ_k|a\rangle.\tag{6}$$

Intermediate states inside the doublet have small denominators and need a check. With $E_a+\omega_1=E_b+\omega_2$ their four terms add to

$$\frac{(Q_l)_{ba}[(Q_k)_{aa}-(Q_k)_{bb}]}{\omega_1}+\frac{(Q_k)_{ba}[(Q_l)_{bb}-(Q_l)_{aa}]}{\omega_2},$$

which is zero because the diagonal elements are equal, up to field admixture. This uses $b=\Theta a$, which no longer holds when a static distortion splits an integer-spin doublet; that case is treated below.

The spectral densities and occupations give

$$\frac1{T_1}=2W=4\pi C^2\int_0^\infty d\omega\,\omega^6n(n+1)\sum_{lk}|A_{lk}|^2.\tag{7}$$

The sum runs over ordered pairs: one phonon is absorbed, the other emitted. The integrals follow from one integration by parts:

$$\int_0^\infty\frac{x^pe^x}{(e^x-1)^2}dx=p\int_0^\infty\frac{x^{p-1}}{e^x-1}dx=p!\,\zeta(p).$$

### Spin 1: $T^7$

Here $\langle0|Q_1|1\rangle=1/\sqrt2$, $\langle-1|Q_1|0\rangle=-1/\sqrt2$, $\langle0|Q_2|1\rangle=i/\sqrt2$ and $\langle-1|Q_2|0\rangle=-i/\sqrt2$. Hence $X_{11}=-\tfrac12$, $X_{22}=\tfrac12$, $X_{12}=X_{21}=-\tfrac i2$, and $\sum|X|^2=1$. Since $X$ is symmetric,

$$A_{lk}=\frac{2\Delta\lambda^2X_{lk}}{\omega^2-\Delta^2}\simeq-\frac{2\lambda^2X_{lk}}{\Delta},$$

$$\boxed{\frac1{T_1}=\frac{16\pi C^2\lambda^4}{\Delta^2}\,6!\,\zeta(6)\,T^7}\qquad(S=1).$$

This law needs an undistorted doublet. With the static splitting $\delta$ of the direct-process section, the diagonal elements of $Q_3$ in the new eigenstates differ, and the in-doublet terms add to $\lambda^2\langle b|[Q_l,Q_k]|a\rangle/\omega$. On the doublet $Q_3$ and $Q_4$ act as $\sigma_x$ and $\pm\sigma_y$, so their commutator is proportional to $2\sigma_z$, whose element between the eigenstates has modulus $2\delta/\omega_0$. The two ordered pairs give $\sum|A|^2=8\lambda^4\delta^2/(\omega_0^2\omega^2)$, and (7) gains the term

$$32\pi C^2\lambda^4\,\frac{\delta^2}{\omega_0^2}\,4!\,\zeta(4)\,T^5 .$$

The distortion also multiplies the $T^7$ term by $(1+h^2/\omega_0^2)/2$. On the doublet, $Q_lPQ_k+Q_kPQ_l$ acts as $1\mp\sigma_x$ for $k=l=1,2$ and as $\pm\sigma_y$ for the two mixed pairs, and the off-diagonal elements of $\sigma_x$ and $\sigma_y$ have moduli $h/\omega_0$ and 1. The $T^7$ term dominates only if $\delta/\omega_0$ is well below $4T/\Delta$. In the worked example below, $\delta=0.1$ K would raise the $S=1$ Raman rate at 2 K from $2.0\times10^{-5}$ to $3.1\times10^{-3}$ s$^{-1}$. A static strain cannot split a Kramers doublet, so the next case has no such term.

### Spin 3/2: $T^9$

Rule (4) turns the minus sign in (6) into a plus:

$$A_{lk}=\lambda^2X_{lk}\left[\frac1{\omega-\Delta}+\frac1{\omega+\Delta}\right]
=\frac{2\omega\lambda^2X_{lk}}{\omega^2-\Delta^2}\simeq-\frac{2\omega\lambda^2X_{lk}}{\Delta^2}.$$

This is the Van Vleck cancellation. At $\omega\to0$ the two orders of events cancel, and what survives is their difference in energy denominators. The extra $\omega^2$ in the rate supplies $T^2$. For $k=l$, rule (4) gives $X_{kk}=0$, so a model with a single strain operator has no Kramers Raman rate at this order.

Through $|1/2\rangle$, $k$ is 1 or 2 and $l$ is 3 or 4; through $|-1/2\rangle$ the roles are exchanged. Every matrix element has modulus $\sqrt3$, for example $\langle\tfrac12|Q_1|\tfrac32\rangle=(\tfrac32+\tfrac12)\tfrac{\sqrt3}2$. The eight ordered pairs each have $|X|^2=9$, so $\sum|X|^2=72$. Equation (7) gives $4\pi\cdot4\cdot72=1152\pi$:

$$\boxed{\frac1{T_1}=\frac{1152\pi C^2\lambda^4}{\Delta^4}\,8!\,\zeta(8)\,T^9}\qquad(S=3/2).$$

The amplitudes are tested by diagonalizing a spin coupled to two quantized modes at $\omega=0.3\Delta$. In units $\Delta=1$, the $S=1$ element for $k=l=1$ is 1.099, as predicted. For $S=3/2$, $k=1$, $l=3$, it is $-1.978$, again as predicted, and it vanishes for $k=l=1$.

Coupling quadratic in strain would act in first order with a time-even operator. By (2) it gives nothing for a Kramers doublet at zero field. For a non-Kramers doublet its amplitude is independent of $\omega$ apart from the strain factors, so it changes the prefactor of $T^7$ and not the power.

## Orbach process

If phonons of energy $\Delta$ exist, the excited level can be truly populated. Let $\gamma_{ea}$ and $\gamma_{eb}$ be the zero-temperature emission rates from $e$, and $n=n(\Delta)$. Setting the net flow into $e$ to zero gives

$$p_e=\frac{n}{n+1}\,\frac{\gamma_{ea}p_a+\gamma_{eb}p_b}{\gamma_{ea}+\gamma_{eb}} .$$

Inserting this in $\dot p_b=\sum_e[(n+1)\gamma_{eb}p_e-n\gamma_{eb}p_b]$ leaves $\dot p_b=W(p_a-p_b)$, so

$$\frac1{T_1}=2W=2n(\Delta)\sum_e\frac{\gamma_{ea}\gamma_{eb}}{\gamma_{ea}+\gamma_{eb}}.\tag{8}$$

The emission rate is $\gamma=2\pi C\lambda^2\Delta^3\sum_k|Q_k|^2$, with the elements of the transition in question. For $S=1$ the sum is $\tfrac12+\tfrac12=1$ to either ground state. For $S=3/2$ it is $3+3=6$, and there are two excited states. Therefore

$$\boxed{\frac1{T_1}=\frac{\kappa\pi C\lambda^2\Delta^3}{e^{\Delta/T}-1}},\qquad \kappa=2\ (S=1),\quad\kappa=24\ (S=3/2).$$

Time reversal does not suppress this process, since each step joins different levels. Equation (8) uses populations alone. For $S=1$ this is safe because emissions through $Q_1$ and $Q_2$ are equally fast and leave opposite coherences between $|{+1}\rangle$ and $|{-1}\rangle$, which cancel. For $S=3/2$ it is safe too: decays of $|\pm1/2\rangle$ to a given ground state use different operators and do not interfere, and their rates are equal, so any superposition decays in the same way.

The Orbach rate is the resonance of (7). Near $\omega=\Delta$ the level width $\Gamma_e=(n+1)(\gamma_{ea}+\gamma_{eb})$ replaces $|\omega-\Delta|^{-2}$ by $[(\omega-\Delta)^2+\Gamma_e^2/4]^{-1}$, whose integral is $2\pi/\Gamma_e$. The factors $2\pi C\lambda^2\Delta^3$ combine into $\gamma_{ea}\gamma_{eb}$, and (8) follows. A code that integrates (7) through the resonance must not add (8) again.

## Worked example

The parameters are round model values: $\rho=3000$ kg/m³, $v_t=3000$ m/s, $v_l=5000$ m/s, $\Delta=200$ K, $\lambda=100$ K, $g=2$, $B=0.1$ T and $\theta=45^\circ$. They give $C=1.132\times10^{-13}$ K$^{-4}$ and $b=0.1343$ K. With an atom density of $6\times10^{28}$ m$^{-3}$ the Debye temperature is 387 K, so resonant phonons exist in this model. A transverse phonon of 200 K has a wavevector of 0.57 times the Debye value, where a real lattice no longer has linear dispersion, so the $\Delta^3$ prefactor of the Orbach rate is only a rough guide at this gap.

At 6 K the direct rates are

$$S=1:\quad32\pi(1.132\times10^{-13})(100)^2(0.1343)^2(0.5)(6)=6.16\times10^{-9}\ \text{K},$$
$$S=\tfrac32:\quad\frac{648\pi(1.132\times10^{-13})(100)^2(0.1343)^4(0.25)(6)}{200^2}=2.8\times10^{-14}\ \text{K}.$$

Multiplication by $1.309\times10^{11}$ s$^{-1}$/K gives 807 s$^{-1}$ and $3.7\times10^{-3}$ s$^{-1}$. The factor of $2\times10^5$ between them reflects the small admixture $b/\Delta$.

For Raman, $6!\,\zeta(6)=732.5$ and $8!\,\zeta(8)=40484$. At 6 K the leading laws give 0.043 s$^{-1}$ for $S=1$ and 0.155 s$^{-1}$ for $S=3/2$. The Kramers rate is the larger one, despite the cancellation. The ratio of the boxed formulas is

$$72\,\frac{40484}{732.5}\,\frac{T^2}{\Delta^2}=3.6\quad\text{at }6\text{ K},$$

and it falls below one only under about 3.2 K. The cancellation fixes the power of $T$; matrix elements also matter for the size. The same integrals give the opening estimate: to leading order in $\omega/\Delta$, omitting the emit-first term multiplies the Kramers rate by $\Delta^2(732.5)/(4\cdot40484\,T^2)=45$ at 2 K. With the full denominators the factor is 51, because the truncated amplitude has a correction linear in $\omega/\Delta$.

For $S=3/2$ the direct and leading Raman rates cross at 3.8 K, and the Raman and Orbach formulas at 8.3 K. Between these temperatures Raman relaxation leads. For $S=1$ the direct process leads at 2, 6 and 12 K, and Orbach at 20 K, so none of these temperatures shows a $T^7$ total rate.

## Accuracy and limits

The numerical output includes the two-phonon integral with exact spin eigenstates and a finite excited-level width. At 1 K it exceeds the leading Raman laws by 0.3% for $S=1$ and 0.5% for $S=3/2$. The cause is the expansion in $\omega/\Delta$: the first correction to the rate is $2\langle\omega^2\rangle/\Delta^2$. For $S=1$, $\langle\omega^2\rangle=(40484/732.5)T^2=55T^2$, which gives 0.3%. At 6 K the excess over the leading law has grown to 11% and 20%, so the pure power laws need $T$ well below $\Delta/30$ here.

At 20 K the integral for $S=3/2$ is 0.2% below the Orbach formula alone, although the extrapolated $T^9$ law would add 0.2%. The leading Raman law is therefore not a reliable additive correction near the resonance. The integral also leaves out the phonon-induced shift of the gap, and a shift $\delta\Delta$ changes the Orbach rate by a relative amount of order $\delta\Delta/T$. For $S=3/2$ the zero-point part of the shift is about $-0.5$ K in second order, with the Debye cutoff, which raises the Orbach rate at 20 K by about 2% when the factor $\Delta^3$ is included. The shift depends on the cutoff: lowering it from 387 K to 350 K, the linear cutoff of the transverse branches, gives $-0.4$ K and 1.5%. If $\Delta$ is the observed gap, this part is already included, and the thermal part at 20 K is below $10^{-3}$ K.

A field also disturbs the Kramers cancellation. Zeeman shifts and admixtures change the terms of (6) by a relative amount of order $b/\Delta$, leaving an amplitude of order $\lambda^2b/\Delta^2$, to be compared with $\lambda^2\omega/\Delta^2$. It matters when $b$ approaches thermal phonon energies. In the example this effect is negligible: the field changes the $S=3/2$ two-phonon integral at 6 K by a relative $3\times10^{-4}$, but almost all of that comes from the finite doublet splitting in the phonon densities and occupations. If the zero-field amplitudes, taken at the mean of the two phonon frequencies, serve as reference, the change in the amplitudes contributes less than $10^{-6}$ in total. This net value is a near cancellation in this example: the pairs $(l,k)$ opened by the field add $1.2\times10^{-5}$, the size expected from $b^2/\langle\omega^2\rangle$, and the eight zero-field pairs lose $1.1\times10^{-5}$.

## Computed values

```
mass density = 3000 kg/m^3
transverse, longitudinal speed = 3000, 5000 m/s
atom density = 6.0e+28 m^-3
Debye temperature = 386.8 K
gap = 200 K, strain coupling = 100 K
g = 2.0, B = 0.10 T, angle = 45 deg
Zeeman energy b = 0.13434 K
strain constant C = 1.1323e-13 K^-4
k_B/hbar = 1.30920e+11 s^-1 per K
6! zeta(6) = 732.487
8! zeta(8) = 40484.40
mode sum: largest relative error = 0.0049
two-mode diagonalization, gap = 1, omega = 0.3:
 S=1   xz,xz: 1.09890, formula 1.09890
 S=3/2 xz,x2-y2: -1.97795, formula -1.97802
 S=3/2 xz,xz: magnitude 0.0e+00
S=1: doublet splitting = 0.18999 K
S=1: sum |Q_ba|^2 = 2.0000e+00
S=1: field exponent, direct = 2.0032
S=1: T exponent, 1-2 K, Raman = 7.0121
S=1: integral/Raman law at 1 K = 1.0028
S=1: integral/Orbach, 20 K, coupling 30 K = 1.0001
S=1: field effect on integral at 6 K = 1.4e-04
S=1: width of excited level = 0.1138 K
S=1: T(K), direct, Raman, Orbach, 2-phonon integral (s^-1)
    2 2.690e+02 1.978e-05 2.772e-34 2.002e-05
    6 8.069e+02 4.325e-02 2.487e-05 4.821e-02
   12 1.614e+03 5.536e+00 4.305e+02 4.404e+02
   20 2.690e+03 1.978e+02 3.383e+05 3.385e+05
S=3/2: doublet splitting = 0.28498 K
S=3/2: sum |Q_ba|^2 = 4.0608e-06
S=3/2: field exponent, direct = 4.0073
S=3/2: T exponent, 1-2 K, Raman = 9.0197
S=3/2: integral/Raman law at 1 K = 1.0045
S=3/2: integral/Orbach, 20 K, coupling 30 K = 0.9998
S=3/2: field effect on integral at 6 K = 2.6e-04
S=3/2: width of excited level = 0.6830 K
S=3/2: T(K), direct, Raman, Orbach, 2-phonon integral (s^-1)
    2 1.229e-03 7.870e-06 3.326e-33 8.032e-06
    6 3.686e-03 1.549e-01 2.985e-04 1.861e-01
   12 7.373e-03 7.931e+01 5.166e+03 5.351e+03
   20 1.229e-02 7.870e+03 4.060e+06 4.052e+06
S=3/2: direct = Raman at T = 3.76 K
S=3/2: Raman = Orbach at T = 8.26 K
```
